# Recombination of a freely diffusing Frenkel pair: a numerical check

```python
# Result under test: a neutral, freely diffusing Frenkel pair recombines by t with
#   P = (R/r0) erfc((r0-R)/sqrt(4 D t)),  D = D_interstitial + D_vacancy.
# R: capture radius; r0: initial separation; D: relative diffusivity; t: time.
# Assumptions: isotropic 3D diffusion, capture at first contact, no other sinks.
# Dimensionless tests use R = D = 1. The silicon example uses nm and seconds.
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.special import erfc, erfcinv


def recombined(r0, t, R, D):
    return R / r0 * erfc((r0 - R) / np.sqrt(4 * D * t))


def recombination_rate(r0, t, R, D):
    gap = r0 - R
    return (R * gap / (r0 * np.sqrt(4 * np.pi * D * t**3))
            * np.exp(-gap**2 / (4 * D * t)))


def half_time(r0, R, D):
    return (r0 - R)**2 / (4 * D * erfcinv(0.5)**2)


# Two separately moving particles. Contact is checked on two time meshes;
# extrapolation removes the leading square-root time-step error.
rng = np.random.default_rng(31)
walkers, dt, steps = 20000, 0.0025, 800
D_first, D_second = 0.4, 0.6
first = np.zeros((walkers, 3))
second = np.zeros((walkers, 3))
second[:, 0] = 2.0
hit_fine = np.zeros(walkers, dtype=bool)
hit_coarse = np.zeros(walkers, dtype=bool)
for step in range(1, steps + 1):
    first += np.sqrt(2 * D_first * dt) * rng.standard_normal((walkers, 3))
    second += np.sqrt(2 * D_second * dt) * rng.standard_normal((walkers, 3))
    separation = second - first
    contact = np.einsum('ij,ij->i', separation, separation) <= 1.0
    hit_fine |= contact
    if step % 4 == 0:
        hit_coarse |= contact
walk_probability = 2 * hit_fine.mean() - hit_coarse.mean()
walk_formula = recombined(2.0, steps * dt, 1.0, D_first + D_second)
# Tolerance covers sampling noise and the remaining time-step error.
assert abs(walk_probability - walk_formula) < 0.015

# Finite-volume form of the original radial backward equation.
h, cells = 0.02, 600
r = 1.0 + h * np.arange(1, cells + 1)
inner = (r - h / 2)**2 / (r * h)**2
outer = (r + h / 2)**2 / (r * h)**2
generator = (np.diag(-(inner + outer)) + np.diag(outer[:-1], 1)
             + np.diag(inner[1:], -1))
source = np.zeros(cells)
source[0] = inner[0]
steady = -np.linalg.solve(generator, source)


def radial_solution(t):
    probability = steady - expm(generator * t) @ steady
    return probability, generator @ probability + source


samples = np.array([9, 49, 99])
max_radial_error = 0.0
for t in (0.1, 0.5, 2.0):
    probability, rate = radial_solution(t)
    error = np.max(np.abs(probability[samples]
                          - recombined(r[samples], t, 1.0, 1.0)))
    max_radial_error = max(max_radial_error, error)
    assert error < 1e-3
    assert np.allclose(rate[samples],
                       recombination_rate(r[samples], t, 1.0, 1.0),
                       rtol=0, atol=5e-3)
half_probability, _ = radial_solution(half_time(2.0, 1.0, 1.0))
assert abs(half_probability[49] - 0.25) < 1e-3
peak_rates = [radial_solution(factor / 6)[1][49] for factor in (0.8, 1.0, 1.2)]
assert peak_rates[1] > peak_rates[0] and peak_rates[1] > peak_rates[2]
with_loss = np.linalg.solve(generator - np.eye(cells), -source)
assert np.allclose(with_loss[samples],
                   np.exp(-(r[samples] - 1)) / r[samples], atol=1e-3)
late_deficit = 0.5 - recombined(2.0, 100.0, 1.0, 1.0)
assert abs(late_deficit / (0.5 / np.sqrt(100 * np.pi)) - 1) < 2e-3

# Rough silicon parameters: diffusion prefactors and migration energies.
kB_eV = constants.k / constants.e
T, cold_T = 300.0, 173.0
R, r0 = 0.5, 2.0
prefactor_cm2_s = 1e-3
energy_V, energy_I = 0.45, 0.70
nm2_per_cm2 = 1e14


def diffusivity(energy, temperature):
    return prefactor_cm2_s * np.exp(-energy / (kB_eV * temperature))


D_V, D_I = diffusivity(energy_V, T), diffusivity(energy_I, T)
D_cm = D_V + D_I
D = D_cm * nm2_per_cm2
D_cold = (diffusivity(energy_V, cold_T)
          + diffusivity(energy_I, cold_T)) * nm2_per_cm2
eventual = R / r0
t_half = half_time(r0, R, D)
t_peak = (r0 - R)**2 / (6 * D)


# Eventual capture by direct radial integration. Onsager length is positive
# for attraction; reactivity_ratio is capture velocity divided by diffusivity.
def integrated_capture(onsager, reactivity_ratio=None):
    far = 1e4

    def equation(radius, values):
        return [values[1], (onsager / radius**2 - 2 / radius) * values[1]]

    result = solve_ivp(equation, (R, far), [0.0, 1.0], method='DOP853',
                       t_eval=[r0, far], rtol=1e-10, atol=1e-12)
    assert result.success
    at_start = result.y[0, 0]
    at_infinity = result.y[0, 1] + far * result.y[1, 1]
    if reactivity_ratio is None:
        return 1 - at_start / at_infinity
    return (reactivity_ratio * (at_infinity - at_start)
            / (1 + reactivity_ratio * at_infinity))


assert abs(integrated_capture(0.0) - eventual) < 1e-6
epsilon_r = 11.7
onsager = (constants.e**2 / (4 * np.pi * constants.epsilon_0 * epsilon_r
                             * constants.k * T)) * 1e9
coulomb = (1 - np.exp(-onsager / r0)) / (1 - np.exp(-onsager / R))
assert abs(integrated_capture(onsager) - coulomb) < 1e-5

# One-way flux of isotropic jumps gives capture velocity 1.5 D/jump.
jump, barrier = 0.235, 0.10
k_over_D = 1.5 / jump * np.exp(-barrier / (kB_eV * T))
barrier_capture = eventual * k_over_D * R / (1 + k_over_D * R)
assert abs(integrated_capture(0.0, k_over_D) - barrier_capture) < 1e-6

# Uniform traps with the same capture radius compete for the mobile vacancy.
# Their steady trapping rate is used; the faster initial transient is left out.
trap_density_cm3 = 1e18
trap_density_nm3 = trap_density_cm3 * 1e-21
loss_over_D = 4 * np.pi * R * trap_density_nm3
trap_capture = eventual * np.exp(-(r0 - R) * np.sqrt(loss_over_D))

# Vacancy and fixed interstitial at equal depth below an absorbing plane.
depth = 20.0
image_strength = 1 / (1 / R - 1 / (2 * depth))
surface_capture = image_strength * (1 / r0 - 1 / np.hypot(r0, 2 * depth))
cos_angle = np.linspace(-1, 1, 101)
image_distance = np.sqrt(R**2 + 4 * depth**2 + 4 * depth * R * cos_angle)
sphere_values = image_strength * (1 / R - 1 / image_distance)
surface_error = np.max(np.abs(sphere_values - 1))
assert surface_error < 1e-3


# Isotropic fixed-length flights: radius times capture probability equals its
# average over a window of twice the jump length. Its far value is the radius
# that continuous diffusion would need for the same eventual capture.
def flight_radius(divisions):
    width = jump / divisions
    count = 15 * divisions
    matrix, right = np.eye(count), np.zeros(count)
    for row in range(count):
        for offset in range(-divisions, divisions + 1):
            weight = 1 / (2 * divisions)
            if abs(offset) == divisions:
                weight /= 2
            column = row + offset
            if column < 0:
                right[row] += weight * (R + (column + 0.5) * width)
            else:
                matrix[row, min(column, count - 1)] -= weight
    return np.linalg.solve(matrix, right)[-1]


radius_coarse, radius_fine = flight_radius(20), flight_radius(40)
mesh_shift = abs(radius_fine - radius_coarse)
assert mesh_shift < 1e-3


# Independent Fourier integral for the mean overshoot of uniform 1D jumps.
def overshoot_integrand(k):
    return np.log((1 - np.sin(k) / k) / (k**2 / 6)) / k**2


low, high = 0.01, 200.0
middle = (quad(overshoot_integrand, low, 10, limit=200)[0]
          + quad(overshoot_integrand, 10, high, limit=500)[0])
tail = (np.log(6) - 2 * np.log(high) - 2) / high
overshoot = -(-low / 20 + middle + tail) / np.pi
assert abs((R - radius_fine) / jump - overshoot) < 3e-3
flight_capture = radius_fine / r0

print(f"Two-particle walk, recombined fraction: {walk_probability:.4f}")
print(f"Formula for that walk: {walk_formula:.4f}")
print(f"Largest radial-equation probability error: {max_radial_error:.1e}")
print(f"Temperature: {T:.0f} K")
print(f"Capture radius R: {R:.2f} nm")
print(f"Initial separation r0: {r0:.2f} nm")
print(f"Diffusion prefactor, each defect: {prefactor_cm2_s:.1e} cm2/s")
print(f"Vacancy migration energy: {energy_V:.2f} eV")
print(f"Interstitial migration energy: {energy_I:.2f} eV")
print(f"Vacancy diffusivity: {D_V:.3e} cm2/s")
print(f"Interstitial diffusivity: {D_I:.3e} cm2/s")
print(f"Relative diffusivity: {D_cm:.3e} cm2/s")
print(f"Relative diffusivity, converted: {D:.1f} nm2/s")
for t in (1e-4, 1e-3, 1e-2, 1.0):
    argument = (r0 - R) / np.sqrt(4 * D * t)
    print(f"At {t*1e3:g} ms: erfc argument {argument:.4f}, "
          f"P = {recombined(r0, t, R, D):.4f}")
print(f"Eventual recombination probability: {eventual:.4f}")
print(f"Escape probability: {1-eventual:.4f}")
print(f"Time of greatest recombination rate: {t_peak*1e3:.4f} ms")
print(f"Half time of eventual recombinations: {t_half*1e3:.4f} ms")
print(f"Half-time coefficient times gap^2/D: {half_time(2.0,1.0,1.0):.4f}")
print(f"Deficit at 1000 ms, full formula: {eventual-recombined(r0,1.0,R,D):.5f}")
print(f"Deficit at 1000 ms, late-time form: "
      f"{eventual*(r0-R)/np.sqrt(np.pi*D):.5f}")
print(f"Trial capture barrier: {barrier:.2f} eV")
print(f"Eventual probability with barrier: {barrier_capture:.4f}")
print(f"Relative permittivity: {epsilon_r:.1f}")
print(f"Onsager length, opposite unit charges: {onsager:.3f} nm")
print(f"Eventual probability with Coulomb attraction: {coulomb:.4f}")
print(f"Competing trap density: {trap_density_cm3:.1e} cm^-3")
print(f"Eventual pair recombination, steady trapping rate: {trap_capture:.4f}")
print(f"Surface depth: {depth:.1f} nm")
print(f"Eventual probability with surface sink: {surface_capture:.4f}")
print(f"Bound on surface-image probability error: {surface_error:.1e}")
print(f"Jump length: {jump:.3f} nm")
print(f"Effective capture radius with finite jumps: {radius_fine:.4f} nm")
print(f"Mesh shift of effective radius: {mesh_shift:.1e} nm")
print(f"Eventual probability with finite jumps: {flight_capture:.4f}")
energy_error = 0.05
print(f"Trial migration-energy error: {energy_error:.2f} eV")
print(f"Resulting time factor at 300 K: {np.exp(energy_error/(kB_eV*T)):.2f}")
print(f"Cold-implant temperature: {cold_T:.0f} K")
print(f"Half time in cold implant: {half_time(r0,R,D_cold)*1e3:.3e} ms")
print("success")
```

Running it gives:

```
Two-particle walk, recombined fraction: 0.3090
Formula for that walk: 0.3085
Largest radial-equation probability error: 2.6e-05
Temperature: 300 K
Capture radius R: 0.50 nm
Initial separation r0: 2.00 nm
Diffusion prefactor, each defect: 1.0e-03 cm2/s
Vacancy migration energy: 0.45 eV
Interstitial migration energy: 0.70 eV
Vacancy diffusivity: 2.756e-11 cm2/s
Interstitial diffusivity: 1.740e-15 cm2/s
Relative diffusivity: 2.757e-11 cm2/s
Relative diffusivity, converted: 2756.5 nm2/s
At 0.1 ms: erfc argument 1.4285, P = 0.0108
At 1 ms: erfc argument 0.4517, P = 0.1307
At 10 ms: erfc argument 0.1429, P = 0.2100
At 1000 ms: erfc argument 0.0143, P = 0.2460
Eventual recombination probability: 0.2500
Escape probability: 0.7500
Time of greatest recombination rate: 0.1360 ms
Half time of eventual recombinations: 0.8971 ms
Half-time coefficient times gap^2/D: 1.0991
Deficit at 1000 ms, full formula: 0.00403
Deficit at 1000 ms, late-time form: 0.00403
Trial capture barrier: 0.10 eV
Eventual probability with barrier: 0.0156
Relative permittivity: 11.7
Onsager length, opposite unit charges: 4.761 nm
Eventual probability with Coulomb attraction: 0.9075
Competing trap density: 1.0e+18 cm^-3
Eventual pair recombination, steady trapping rate: 0.2220
Surface depth: 20.0 nm
Eventual probability with surface sink: 0.2405
Bound on surface-image probability error: 1.6e-04
Jump length: 0.235 nm
Effective capture radius with finite jumps: 0.4299 nm
Mesh shift of effective radius: 1.1e-04 nm
Eventual probability with finite jumps: 0.2150
Trial migration-energy error: 0.05 eV
Resulting time factor at 300 K: 6.92
Cold-implant temperature: 173 K
Half time in cold implant: 3.180e+05 ms
success
```
